# When does solder run ahead of its own drop?

Dear colleague,

A halo around a solder drop is a rim where solder has filled the texture of the pad but has left the grain tops dry. Whether it lowers the interfacial energy depends on the contact angle and on two areas, the solid that gets wetted and the free solder surface that gets created. The problem below turns these areas into a critical contact angle.

## Problem

A copper pad is completely covered by a rough $\mathrm{Cu_6Sn_5}$ layer. In the model, the layer has a flat floor carrying upright cylindrical grains with flat tops of equal height, arranged on a square lattice. Floor, sides and tops have the same surface properties. Molten Sn-Pb solder sits on the pad under liquid flux.

| Quantity | Value | Status |
|---|---|---|
| Grain diameter $d$ | 600 nm | given |
| Lattice pitch $p$ | 800 nm | given |
| Grain height $h$ | 200 nm | given |
| Solder–flux tension $\sigma$ | 0.4 J/m² | assumed |
| Contact angle $\theta_A$, flux A | 55° | assumed |
| Contact angle $\theta_B$, flux B | 70° | assumed |

Both contact angles are Young angles on a smooth surface of the layer material, measured through the solder. The tension is taken to be the same for both fluxes.

1. Find the critical angle below which a halo lowers the energy.
2. Decide the case of each flux, and find the energy change per unit pad area.
3. Find the apparent angle of the drop that sits on the halo.
4. For flux B, find the grain height above which a halo becomes favourable, with $d$ and $p$ unchanged.

**Premises.** The layer is rigid and does not react during spreading, the temperature and the tensions are uniform, and gravity is left out. The front meets no pinning barrier between grain rows, so the net energy over a lattice period decides. The drop's radius of curvature $R$ is taken in the limit $h/R \to 0$. The Laplace pressure $2\sigma/R$ then does no work in the balance, and the surface of the film is flat, level with the grain tops.

## Solution

### The two areas

Let $r$ be the true solid area divided by the projected pad area, and $\phi$ the fraction of the projected area taken by the tops. One cell has projected area $p^2$, one top of area $\pi d^2/4$ and one side wall of area $\pi d h$. The floor and the top together project onto the whole cell, so

$$\phi=\frac{\pi d^2}{4p^2},\qquad r=1+\frac{\pi d h}{p^2}.$$

With the data,

- φ = π (600 nm)² / [4 (800 nm)²] = 0.442
- r = 1 + π (600 nm)(200 nm) / (800 nm)² = 1.59

### The energy balance

Let the front advance over a unit of projected area, averaged over whole cells. Three things happen:

- Solid area $r-\phi$ (floor and sides) changes from flux-covered to solder-covered.
- Solder–flux surface of area $1-\phi$ appears between the tops.
- The tops, of area $\phi$, stay in contact with the flux.

Write $\sigma_{SF}$ for the solid–flux tension and $\sigma_{SL}$ for the solid–solder tension. The energy change per unit pad area is

$$\Delta e=(r-\phi)(\sigma_{SL}-\sigma_{SF})+(1-\phi)\sigma .$$

Young's law, $\sigma_{SF}-\sigma_{SL}=\sigma\cos\theta$, turns this into

$$\Delta e=\sigma\left[(1-\phi)-(r-\phi)\cos\theta\right].$$

The halo lowers the energy when $\Delta e<0$. Since $r>1>\phi$, division by $r-\phi$ keeps the direction of the inequality:

$$\boxed{\cos\theta>\cos\theta_c=\frac{1-\phi}{r-\phi}}$$

The tension has cancelled, so the threshold depends on geometry alone. The angle $\theta$ in it is the Young angle of the smooth material, and the apparent angle of the drop on the rough pad must not be put in its place.

The dry tops also follow from the balance. Covering them would wet solid area $\phi$ and add solder surface $\phi$, at a cost $\phi\sigma(1-\cos\theta)$, which is positive for every $\theta>0$.

### 1. Critical angle

cos θ_c = (1 − 0.442) / (1.59 − 0.442) = 0.487, hence **θ_c = 60.9°**.

### 2. The two fluxes

Flux A has θ_A = 55°, below the critical angle. Its energy change is

Δe_A = (0.4 J/m²) × [(1 − 0.442) − (1.59 − 0.442) cos 55°] = **−0.0399 J/m²**.

The sign is negative, so the halo is favoured.

Flux B has θ_B = 70°, above the critical angle. The same formula gives

Δe_B = **0.0663 J/m²**.

The sign is positive, so the halo is not favoured.

Flux A also shows why the tops need separate counting. If a film had to cover them too, it would wet area $r$ and create solder surface of unit area. The condition would then be $\cos\theta>1/r$, which puts the limit at 51.0°. Flux A fails that test and still favours a halo, because its film need not climb over the tops.

### 3. The drop on its halo

Let the edge of the drop advance over a unit area of halo, at fixed drop volume. The drop covers tops of area $\phi$, which contributes $-\phi\sigma\cos\theta$. It removes film surface of area $1-\phi$, which contributes $-(1-\phi)\sigma$. The cap of the drop, meeting the pad at the apparent angle $\theta^*$, grows by $\cos\theta^*$ and contributes $+\sigma\cos\theta^*$. At equilibrium the sum vanishes:

$$\cos\theta^*=\phi\cos\theta+1-\phi .$$

For flux A,

cos θ\* = 0.442 × cos 55° + 1 − 0.442 = 0.812, hence **θ\* = 35.7°**.

For $\theta>0$ and $\phi>0$ the right-hand side is below 1. The drop therefore keeps a finite angle while solder wicks out from under it, and a halo does not imply that the whole drop flattens into a film.

### 4. Taller grains for flux B

At the threshold $(r-\phi)\cos\theta=1-\phi$. Inserting $r=1+\pi d h/p^2$ and solving for the height gives

$$h_c=\frac{p^2}{\pi d}\,(1-\phi)\left(\frac{1}{\cos\theta}-1\right).$$

The prefactor is a length, and the other factors are pure numbers. For flux B,

h_c = (800 nm)² / [π (600 nm)] × (1 − 0.442) × (1/cos 70° − 1) = **365 nm**.

For $\theta<\pi/2$, a greater height increases $r$ at fixed $\phi$ and makes $\Delta e$ smaller. Grains taller than $h_c$ therefore favour the halo with flux B, while the given grains of 200 nm are too short.

## What to measure

The threshold calls for three quantities: the top fraction $\phi$, the area ratio $r$, and the contact angle on a smooth piece of the same layer under the same flux. Within the premises above, the first two fix $\theta_c$, and the third tells you on which side of it your solder lies. As $r\to1$ the critical angle goes to zero, and as $r\to\infty$ at fixed $\phi<1$ it approaches a right angle. In this model, then, no amount of roughness makes a halo favourable for solder with $\theta\ge\pi/2$.